**Airy matching against WKB for an image-rounded tip barrier**

The program computes the transmission $T(E)$ through $V(x)=\phi-Fx-C/x$, where $\phi$ is the work function, $F$ the force from the applied field and $C$ the image constant, by matching Airy solutions on straight chords. It asserts agreement with direct integration of the curved potential at four energies; the largest relative difference is $4.8\times10^{-5}$. It also asserts second-order convergence at the barrier top, the one-chord result for a triangular barrier, and agreement with the exact transmission of a sech² barrier. The WKB action $K$ is compared with direct quadrature below the top and with an extrapolation above it. At 30 MV/cm, with the image potential cut off sharply at a band bottom 10 eV below the Fermi level, the Airy transmission at the top is 0.282, against 0.5 from Kemble's formula and 1 from simple WKB. For this band depth both WKB forms are 14% too large at the Fermi level, and the 300 K current density is 35.5 A/cm² against 38.2 A/cm² from WKB. Changing the metal's band depth alters $T$ at fixed $K$: with a depth of 5 eV both WKB forms are instead 19% too small at the Fermi level. A 10 nm tip radius reduces the Fermi-level transmission to about 0.06 of the planar value.

## Numerical verification

```python
# RESULT UNDER TEST: exact Airy solutions on straight chords, matched in value
# and slope, give the transmission of the image-rounded tip barrier
#     V(x) = phi - F*x - C/x,   joined to the metal band bottom at -depth,
# with second-order convergence; WKB forms depend only on the barrier action K.
# Symbols: energies in eV from the tip Fermi level, x in nm from the tip,
# F = force in eV/nm, C = e^2/(16 pi eps0) in eV nm, K0 = 2m/hbar^2 in
# 1/(eV nm^2), phi = work function, T = transmission probability.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy, airye, digamma

e, m, hbar = const.e, const.m_e, const.hbar
K0 = 2 * m * e / hbar**2 * 1e-18
C = e / (16 * np.pi * const.epsilon_0) * 1e9
phi, field_MVcm, depth, temperature = 4.5, 30.0, 10.0, 300.0
F = 0.1 * field_MVcm
gap, tip_radius, x_end = 3.0, 10.0, 10.0
kT = const.k * temperature / e


def scaled_airy(z):
    """Airy functions with exponential factors removed for positive z."""
    positive = z > 0
    scaled = airye(np.where(positive, z, 1.0))
    plain = airy(np.where(positive, -1.0, z))
    values = [np.where(positive, s, p) for s, p in zip(scaled, plain)]
    exponent = 2 / 3 * np.where(positive, z, 0.0)**1.5
    return values, exponent


def transmission(energy, x, v, left_level, right_level=None):
    """Chord-by-chord Airy matching; no right_level means last chord goes on."""
    h = np.diff(x)
    slope = np.diff(v) / h
    a = np.cbrt(K0 * slope)
    flat = np.abs(a) * h < 2e-3
    a = np.where(flat, 1.0, a)
    (ai1, dai1, bi1, dbi1), g1 = scaled_airy(K0 * (v[:-1] - energy) / a**2)
    (ai2, dai2, bi2, dbi2), g2 = scaled_airy(K0 * (v[1:] - energy) / a**2)
    up, down = np.exp(g2 - g1), np.exp(g1 - g2)
    m11 = np.pi * (ai1 * dbi2 * up - bi1 * dai2 * down)
    m12 = np.pi / a * (bi1 * ai2 * down - ai1 * bi2 * up)
    m21 = np.pi * a * (dai1 * dbi2 * up - dbi1 * dai2 * down)
    m22 = np.pi * (dbi1 * ai2 * down - dai1 * bi2 * up)
    if flat.any():
        q = np.sqrt(K0 * ((v[:-1] + v[1:]) / 2 - energy) + 0j)
        q = np.where(np.abs(q) < 1e-9, 1e-9, q)
        ch, sh = np.cosh(q * h), np.sinh(q * h)
        m11 = np.where(flat, ch.real, m11)
        m22 = np.where(flat, ch.real, m22)
        m12 = np.where(flat, -(sh / q).real, m12)
        m21 = np.where(flat, -(sh * q).real, m21)
    if right_level is None:
        a_last = np.cbrt(K0 * slope[-1])
        ai, dai, bi, dbi = airy(K0 * (v[-1] - energy) / a_last**2)
        psi, dpsi = complex(bi, ai), a_last * complex(dbi, dai)
    else:
        psi, dpsi = 1 + 0j, 1j * np.sqrt(K0 * (energy - right_level))
    psi, dpsi = complex(psi), complex(dpsi)
    flux = (psi.conjugate() * dpsi).imag
    rows = zip(m11[::-1].tolist(), m12[::-1].tolist(),
               m21[::-1].tolist(), m22[::-1].tolist())
    for p, q12, r, s in rows:
        psi, dpsi = p * psi + q12 * dpsi, r * psi + s * dpsi
    k_left = np.sqrt(K0 * (energy - left_level))
    incident = (psi + dpsi / (1j * k_left)) / 2
    return flux / (k_left * abs(incident)**2)


def tip_potential(x):
    return phi - F * x - C / x


def log_mesh(potential, band_depth, n):
    start = brentq(lambda x: potential(x) + band_depth, 1e-4, 0.3, xtol=1e-14)
    x = np.geomspace(start, x_end, n + 1)
    return x, potential(x)


def airy_tip(energy, n=800, band_depth=depth, potential=tip_potential):
    x, v = log_mesh(potential, band_depth, n)
    return transmission(energy, x, v, -band_depth)


def direct_tip(energy):
    """Integrate the wave equation in the curved potential, without chords."""
    x_c = brentq(lambda x: tip_potential(x) + depth, 1e-4, 0.3, xtol=1e-14)
    k = np.sqrt(K0 * (energy - tip_potential(x_end)))
    dk = K0 * (F - C / x_end**2) / (2 * k)
    start = np.array([1 + 0j, 1j * k - dk / (2 * k)])
    sol = solve_ivp(lambda x, y: [y[1], K0 * (tip_potential(x) - energy) * y[0]],
                    (x_end, x_c), start, method="DOP853", rtol=1e-9, atol=1e-10)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    k_left = np.sqrt(K0 * (energy + depth))
    return k / (k_left * abs((psi + dpsi / (1j * k_left)) / 2)**2)


angle = np.arange(1, 61) * np.pi / 61
cheb_t, cheb_w = np.cos(angle), np.pi / 61 * np.sin(angle)**2


def action(energy):
    """Barrier action K, continued analytically through the barrier top."""
    middle = (phi - energy) / (2 * F)
    delta2 = middle**2 - C / F
    root = np.sqrt(delta2 + 0j)
    integral = np.sum(cheb_w / np.sqrt(middle + root * cheb_t))
    return np.sqrt(K0 * F) * delta2 * integral.real


def direct_action(energy):
    H = phi - energy
    width = np.sqrt(H**2 - 4 * C * F)
    lo, hi = (H - width) / (2 * F), (H + width) / (2 * F)
    return quad(lambda x: np.sqrt(max(K0 * (tip_potential(x) - energy), 0)),
                lo, hi, epsabs=1e-10, epsrel=1e-10, limit=200)[0]


def simple_wkb(energy):
    return min(1.0, np.exp(-2 * action(energy)))


def kemble(energy):
    return 1 / (1 + np.exp(2 * action(energy)))


# Barrier geometry, checked on a fine grid
x0, top = np.sqrt(C / F), phi - 2 * np.sqrt(C * F)
curvature = 2 * C / x0**3
hw = np.sqrt(2 * curvature / K0)
grid = np.linspace(0.1, 2, 200001)
assert abs(tip_potential(grid).max() - top) < 1e-8
step = 1e-3
second = (tip_potential(x0 + step) - 2 * top + tip_potential(x0 - step)) / step**2
assert abs(second + curvature) < 1e-3 * curvature

# Chord method against direct integration of the curved potential
worst = 0.0
for energy in (0.0, top - 0.5, top, top + 0.5):
    reference = direct_tip(energy)
    worst = max(worst, abs(airy_tip(energy) / reference - 1))
assert worst < 2e-4
t100, t200, t400, t800 = [airy_tip(top, n) for n in (100, 200, 400, 800)]
order = np.log2(abs((t200 - t400) / (t400 - t800)))
assert 1.8 < order < 2.2

# A triangular barrier needs only one chord
x_one, x_many = np.array([0.0, x_end]), np.linspace(0, x_end, 301)
triangle = transmission(0.0, x_one, phi - F * x_one, -depth)
triangle_many = transmission(0.0, x_many, phi - F * x_many, -depth)
assert abs(triangle / triangle_many - 1) < 1e-7

# Barrier action below the top, its continuation above, and its slope at top
for energy in (0.0, 1.0, top - 0.2):
    assert abs(action(energy) - direct_action(energy)) < 1e-6
nodes = -1.2 + 1.15 * np.cos((np.arange(12) + 0.5) * np.pi / 12)
fit = np.polynomial.Polynomial.fit(nodes, [direct_action(top + u) for u in nodes], 7)
assert abs(fit(0.3) - action(top + 0.3)) < 1e-4
assert abs(direct_action(top - 0.002) / 0.002 * hw / np.pi - 1) < 5e-3

# Smooth-footed sech^2 barrier with equal top curvature and height over its feet
v0 = top + depth
a_smooth = np.sqrt(2 * v0 / curvature)
xs = np.linspace(-8 * a_smooth, 8 * a_smooth, 4001)
vs = v0 / np.cosh(xs / a_smooth)**2
for energy in (v0 - 0.5, v0, v0 + 0.5):
    up = np.sinh(np.pi * a_smooth * np.sqrt(K0 * energy))**2
    low = np.cosh(np.pi * np.sqrt(K0 * v0 * a_smooth**2 - 0.25))**2
    assert abs(transmission(energy, xs, vs, 0.0, 0.0) / (up / (up + low)) - 1) < 5e-4
smooth_top = transmission(v0, xs, vs, 0.0, 0.0)
assert abs(smooth_top - 0.5) < 0.02

# Same barrier action, different metal band depth
depths = (5.0, 10.0, 15.0)
depth_fermi = [airy_tip(0.0, band_depth=d) for d in depths]
depth_top = [airy_tip(top, band_depth=d) for d in depths]
assert max(depth_fermi) / min(depth_fermi) > 1.01
assert max(depth_top) / min(depth_top) > 1.01
assert airy_tip(top) < 0.9 and abs(simple_wkb(top) - 1) < 1e-6

# Current density; supply function checked by transverse-momentum integration
z_supply = e * m * e**2 / (2 * np.pi**2 * hbar**3)


def supply(energy):
    return z_supply * kT * np.logaddexp(0, -energy / kT)


transverse = quad(lambda k: 2 * np.pi * k / (1 + np.exp((-0.05 + k * k / K0) / kT)),
                  0, 5, epsabs=1e-11, limit=200)[0]
counted = 2 / (2 * np.pi)**3 * transverse * 1e18 * e / hbar * e
assert abs(counted / supply(-0.05) - 1) < 1e-5
energies = np.linspace(-3.5, 3.5, 701)
x_mesh, v_mesh = log_mesh(tip_potential, depth, 400)
t_airy = np.array([transmission(E, x_mesh, v_mesh, -depth) for E in energies])
t_wkb = np.array([simple_wkb(E) for E in energies])
t_kem = np.array([kemble(E) for E in energies])
weight = supply(energies) * 1e-4
J_airy, J_wkb, J_kem = [simpson(t * weight, x=energies) for t in (t_airy, t_wkb, t_kem)]
cold_weight = z_supply * np.maximum(-energies, 0) * 1e-4
J_cold = simpson(t_airy * cold_weight, x=energies)
near = energies >= top - 0.5
share = simpson((t_airy * weight)[near], x=energies[near]) / J_airy

# Neglected effects: sample images and wall, tip curvature, space charge
bias = F * gap


def gap_potential(x):
    y = x / gap
    return phi - F * x + C / gap * (2 * np.euler_gamma + digamma(y) + digamma(1 - y))


n_sum, x_test = np.arange(1, 200001), 1.1
series = np.sum(n_sum * gap / ((n_sum * gap)**2 - x_test**2) - 1 / (n_sum * gap))
assert abs(gap_potential(x_test) - (phi - F * x_test - C * (1 / x_test + 2 * series))) < 1e-7
left = brentq(lambda x: gap_potential(x) + depth, 1e-4, 0.3, xtol=1e-14)
right = brentq(lambda y: gap_potential(gap - y) + depth + bias, 1e-4, 0.3, xtol=1e-14)
half = np.geomspace(left, gap / 2, 501)
other = gap - np.geomspace(right, gap / 2, 501)[::-1]
x_gap = np.concatenate([half, other[1:]])
v_gap = gap_potential(x_gap)
gap_ratio = [transmission(E, x_gap, v_gap, -depth, -depth - bias) / airy_tip(E)
             for E in (0.0, top)]


def curved_potential(x):
    return phi - F * x / (1 + x / tip_radius) - C / (x * (1 + x / (2 * tip_radius)))


curved_ratio = [airy_tip(E, potential=curved_potential) / airy_tip(E) for E in (0.0, top)]
exit_fermi = (phi + np.sqrt(phi**2 - 4 * C * F)) / (2 * F)
entry_fermi = (phi - np.sqrt(phi**2 - 4 * C * F)) / (2 * F)
transit = np.sqrt(2 * m * (gap - exit_fermi) * 1e-9 / (e * F * 1e9))
field_change = J_airy * 1e4 * transit / const.epsilon_0 / (F * 1e9)

print(f"work function {phi:.2f} eV; band depth {depth:.1f} eV")
print(f"field {field_MVcm:.1f} MV/cm; temperature {temperature:.0f} K")
print(f"2m/hbar^2 {K0:.4f} 1/(eV nm^2); image constant C {C:.5f} eV nm")
print(f"metal joining point x_c {x_mesh[0]:.5f} nm")
print(f"barrier top position {x0:.4f} nm; top energy {top:.4f} eV")
print(f"top curvature {curvature:.3f} eV/nm^2; hbar*omega {hw:.4f} eV")
print(f"Fermi-level turning points {entry_fermi:.4f} and {exit_fermi:.4f} nm")
print(f"largest relative difference, Airy and direct integration {worst:.2e}")
for n, value in zip((100, 200, 400, 800), (t100, t200, t400, t800)):
    print(f"T at top with {n} chords {value:.8f}")
print(f"measured convergence order {order:.3f}")
print("E-top (eV) | K | T Airy | T simple WKB | T Kemble | Airy/Kemble")
for offset in (-top, -1.5, -1.0, -0.5, -0.25, 0.0, 0.25, 0.5, 1.0):
    E = top + offset
    ta, tk = airy_tip(E), kemble(E)
    print(f"{offset:7.4f} | {action(E):8.4f} | {ta:.5e} | {simple_wkb(E):.5e}"
          f" | {tk:.5e} | {ta / tk:.4f}")
print(f"triangular barrier, T at Fermi level {triangle:.4e}")
print(f"image rounding multiplies T at Fermi level by {airy_tip(0.0) / triangle:.2f}")
print(f"smooth sech^2 barrier: width parameter {a_smooth:.4f} nm, T at top {smooth_top:.5f}")
for d, tf, tt in zip(depths, depth_fermi, depth_top):
    print(f"band depth {d:.0f} eV: T at Fermi {tf:.4e}, T at top {tt:.5f}")
print(f"current density, Airy {J_airy:.4e} A/cm2")
print(f"current density, simple WKB {J_wkb:.4e} A/cm2")
print(f"current density, Kemble {J_kem:.4e} A/cm2")
print(f"current ratio Airy/Kemble {J_airy / J_kem:.4f}")
print(f"current share from first grid point above (top - 0.5 eV) {share:.2e}")
print(f"current ratio 300 K / 0 K {J_airy / J_cold:.4f}")
print(f"sample gap {gap:.1f} nm; bias {bias:.1f} V")
print(f"T ratio with sample wall and images: Fermi {gap_ratio[0]:.4f}, top {gap_ratio[1]:.4f}")
print(f"tip radius {tip_radius:.1f} nm")
print(f"T ratio with tip curvature: Fermi {curved_ratio[0]:.4f}, top {curved_ratio[1]:.4f}")
print(f"space-charge field / applied field {field_change:.2e}")
print(f"field bringing top to Fermi level {10 * phi**2 / (4 * C):.1f} MV/cm")
print("done: every assertion held")
```

Output:

```
work function 4.50 eV; band depth 10.0 eV
field 30.0 MV/cm; temperature 300 K
2m/hbar^2 26.2468 1/(eV nm^2); image constant C 0.35999 eV nm
metal joining point x_c 0.02496 nm
barrier top position 0.3464 nm; top energy 2.4216 eV
top curvature 17.321 eV/nm^2; hbar*omega 1.1488 eV
Fermi-level turning points 0.0848 and 1.4152 nm
largest relative difference, Airy and direct integration 4.82e-05
T at top with 100 chords 0.28267022
T at top with 200 chords 0.28217844
T at top with 400 chords 0.28205370
T at top with 800 chords 0.28202267
measured convergence order 2.007
E-top (eV) | K | T Airy | T simple WKB | T Kemble | Airy/Kemble
-2.4216 |   7.9270 | 1.14620e-07 | 1.30227e-07 | 1.30227e-07 | 0.8802
-1.5000 |   4.6207 | 6.74961e-05 | 9.69425e-05 | 9.69331e-05 | 0.6963
-1.0000 |   2.9701 | 1.57483e-03 | 2.63174e-03 | 2.62483e-03 | 0.6000
-0.5000 |   1.4275 | 2.81557e-02 | 5.75566e-02 | 5.44241e-02 | 0.5173
-0.2500 |   0.6989 | 1.00545e-01 | 2.47153e-01 | 1.98174e-01 | 0.5074
 0.0000 |   0.0000 | 2.82023e-01 | 1.00000e+00 | 5.00000e-01 | 0.5640
 0.2500 |  -0.6680 | 5.46062e-01 | 1.00000e+00 | 7.91841e-01 | 0.6896
 0.5000 |  -1.3040 | 7.49514e-01 | 1.00000e+00 | 9.31373e-01 | 0.8047
 1.0000 |  -2.4740 | 8.96051e-01 | 1.00000e+00 | 9.92953e-01 | 0.9024
triangular barrier, T at Fermi level 6.6995e-10
image rounding multiplies T at Fermi level by 171.09
smooth sech^2 barrier: width parameter 1.1976 nm, T at top 0.50913
band depth 5 eV: T at Fermi 1.6011e-07, T at top 0.30813
band depth 10 eV: T at Fermi 1.1462e-07, T at top 0.28202
band depth 15 eV: T at Fermi 9.3700e-08, T at top 0.27072
current density, Airy 3.5501e+01 A/cm2
current density, simple WKB 3.8233e+01 A/cm2
current density, Kemble 3.8233e+01 A/cm2
current ratio Airy/Kemble 0.9285
current share from first grid point above (top - 0.5 eV) 3.93e-29
current ratio 300 K / 0 K 1.0637
sample gap 3.0 nm; bias 9.0 V
T ratio with sample wall and images: Fermi 1.3878, top 0.8433
tip radius 10.0 nm
T ratio with tip curvature: Fermi 0.0575, top 0.8100
space-charge field / applied field 3.28e-08
field bringing top to Fermi level 140.6 MV/cm
done: every assertion held
```
